# Small-polaron conductivity on the fcc cation lattice of CeO$_{2-x}$

I build the Emin–Holstein–Austin–Mott conductivity law from a blocked random walk and a two-site hopping rate, then put numbers to it for reduced ceria.

**Conventions.** $N$ is the number of cation sites per volume, and $c$ is the fraction of them carrying one small polaron. Double occupation is forbidden. $W$ is the zero-field rate of a hop from an occupied site to one particular empty neighbour. Each site has $z$ neighbours at distance $s$ in $d$ dimensions, while $a$ is the cubic lattice constant. The elementary charge is $e>0$, the carrier charge is $q=-e$, and $k$ is Boltzmann's constant. All sites have equal energy, blocking is the sole interaction between carriers, and the lattice relaxes fully between hops.

## Problem 1. Does a field correlate the occupations?

Let a hop along the neighbour vector $\boldsymbol\delta$ have the rate $W_{\boldsymbol\delta}$, which in a field differs from $W_{-\boldsymbol\delta}$. Show that on a periodic lattice the steady state still gives every arrangement of the carriers the same probability.

**Solution.** I take $n$ carriers on $S$ sites and look at one arrangement. It is left along $\boldsymbol\delta$ at the rate $W_{\boldsymbol\delta}$ times the number of pairs with site $i$ occupied and $i+\boldsymbol\delta$ empty. It is entered along $\boldsymbol\delta$ at the rate $W_{\boldsymbol\delta}$ times the number of pairs with $i$ empty and $i+\boldsymbol\delta$ occupied, if all arrangements are equally likely.

Both numbers equal $n$ minus the number of pairs with both ends occupied. Gain and loss therefore cancel for each $\boldsymbol\delta$, and the uniform distribution is stationary.

The probability that a chosen site is occupied and a chosen neighbour is empty is then

$$\frac{n(S-n)}{S(S-1)}\;\longrightarrow\;c(1-c)\qquad (S\to\infty,\ n/S=c).$$

The blocking factor $c(1-c)$ thus holds in the driven steady state of this model.

## Problem 2. The conductivity

Find the current linear in a weak field $\mathbf F$, first for a lattice of cubic symmetry and then for fcc.

**Solution.** A hop along $\boldsymbol\delta$ lowers the energy by $q\mathbf F\cdot\boldsymbol\delta$, so detailed balance requires

$$\frac{W_{\boldsymbol\delta}}{W_{-\boldsymbol\delta}}=\exp\frac{q\,\mathbf F\cdot\boldsymbol\delta}{kT}.$$

Inversion symmetry gives $W_{-\boldsymbol\delta}(\mathbf F)=W_{\boldsymbol\delta}(-\mathbf F)$. The part of $\ln W_{\boldsymbol\delta}$ odd in $\mathbf F$ is therefore $q\mathbf F\cdot\boldsymbol\delta/2kT$. For rates smooth in the field, the even part changes $W$ at order $F^2$. To first order,

$$W_{\boldsymbol\delta}=W\left(1+\frac{q\,\mathbf F\cdot\boldsymbol\delta}{2kT}\right).$$

Each hop carries the charge $q$ through $\boldsymbol\delta$, so the current density is

$$\mathbf j=Nq\,c(1-c)\sum_{\boldsymbol\delta}\boldsymbol\delta\,W_{\boldsymbol\delta}.$$

The zero-field term sums to zero. Cubic symmetry gives $\sum\delta_i\delta_j=(zs^2/d)\,\delta_{ij}$, where $\delta_{ij}$ on the right is the Kronecker symbol. Hence

$$\boxed{\sigma=N\,c(1-c)\,\frac{e^2s^2}{kT}\,\frac{z}{2d}\,W}$$

The length here is the hop distance $s$, which on fcc differs from the lattice constant. The neighbours are the twelve vectors of type $(a/2)(\pm1,\pm1,0)$, so $s^2=a^2/2$ and $z/2d=2$. The two factors combine to $(z/2d)s^2=a^2$. With $N=4/a^3$,

$$\sigma=\frac{4c(1-c)\,e^2\,W}{a\,kT}.$$

## Problem 3. A check through diffusion, and the mobility

Recover the same $\sigma$ from diffusion without a field, and extract the mobility.

**Solution.** Let $n_i$ be 1 on an occupied site and 0 on an empty one, with mean $c_i$. The net flow from $i$ to a neighbour $j$ is

$$W\left[\langle n_i(1-n_j)\rangle-\langle n_j(1-n_i)\rangle\right]=W(c_i-c_j).$$

The pair terms cancel. For a slowly varying $c$, expanding the sum over neighbours to second order gives a diffusion equation with

$$D=\frac{z}{2d}s^2W=a^2W\quad\text{(fcc)}.$$

The mixing free energy per site is $kT[c\ln c+(1-c)\ln(1-c)]$, and terms linear in $c$ shift the chemical potential $\zeta$ by a constant. Thus $\partial\zeta/\partial c=kT/[c(1-c)]$. The Einstein relation $\sigma=e^2DN\,\partial c/\partial\zeta$ then returns the boxed law. Blocking enters through the thermodynamic factor, since $D$ itself does not depend on $c$.

Defining the mobility per carrier by $\sigma=Nc\,e\mu$, I get for fcc

$$\mu=(1-c)\,\frac{e\,a^2W}{kT}.$$

## Problem 4. The adiabatic rate

Two sites share one classical lattice coordinate $y$. With the electron on site 1 or 2 the energy is $\lambda(y\pm\tfrac12)^2$, where $\lambda$ is the reorganisation energy. Both parabolas have the vibration frequency $\nu$, and the electronic coupling is $J$ with $0<J<\lambda/2$. Find $W$ if the electron stays on the lower energy surface.

**Solution.** Diagonalising the two-state energy matrix gives the lower surface

$$E_-(y)=\lambda\left(y^2+\tfrac14\right)-\sqrt{\lambda^2y^2+J^2}.$$

Its top is $E_-(0)=\lambda/4-J$. Away from $y=0$, the condition $E_-'=0$ makes the square root equal to $\lambda/2$, so the minima lie at $y^2=\tfrac14-J^2/\lambda^2$ with energy $-J^2/\lambda$. The barrier is

$$E_A=\frac{\lambda}{4}-J+\frac{J^2}{\lambda}=\frac{(\lambda-2J)^2}{4\lambda}.$$

The curvature at a minimum is $2\lambda(1-4J^2/\lambda^2)$, against $2\lambda$ on an uncoupled parabola. At equal mass the well frequency becomes

$$\nu_A=\nu\sqrt{1-4J^2/\lambda^2}.$$

I now take the thermal one-way flux over the top, divided by the population of a harmonic well, and count each crossing as one completed hop. The velocity and position integrals reduce to the well frequency:

$$W_{\rm ad}=\nu_A\,e^{-E_A/kT}.$$

## Problem 5. The non-adiabatic rate

Find $W$ for the same pair of sites when $J$ is weak enough for the golden rule.

**Solution.** The golden rule, averaged over the classical coordinate of the occupied well, reads

$$W_{\rm na}=\frac{2\pi}{\hbar}J^2\,\langle\delta(\Delta)\rangle,$$

with $\Delta$ the energy gap between the parabolas. Let $u$ be the displacement from the occupied minimum towards the other one. Then $\Delta=\lambda(1-2u)$, and $u$ has the Boltzmann weight $e^{-\lambda u^2/kT}$. The gap closes at $u=\tfrac12$, where $|d\Delta/du|=2\lambda$, so

$$\langle\delta(\Delta)\rangle=\frac{e^{-\lambda/4kT}}{\sqrt{4\pi\lambda kT}},\qquad
W_{\rm na}=\frac{J^2}{\hbar}\sqrt{\frac{\pi}{\lambda kT}}\;e^{-\lambda/4kT}.$$

To see when this is consistent, I write $W_{\rm na}=\kappa\,\nu\,e^{-\lambda/4kT}$ with

$$\kappa=\frac{J^2}{\hbar\nu}\sqrt{\frac{\pi}{\lambda kT}}.$$

The coordinate makes excursions past the crossing at the rate $\nu e^{-\lambda/4kT}$, and one excursion yields at most one hop. The perturbative rate therefore requires $\kappa\ll1$.

## Problem 6. Temperature laws and the mobility ceiling

At fixed $c$, which plots are straight against $1/T$, and how large can $\mu$ become?

**Solution.** I insert the two rates into the conductivity, holding $a$, $\nu$, $\lambda$ and $J$ constant:

$$\sigma T\propto e^{-E_A/kT}\ \text{(adiabatic)},\qquad
\sigma T^{3/2}\propto e^{-\lambda/4kT}\ \text{(non-adiabatic)}.$$

If I plot $\ln\sigma$ itself, the local activation energy $-d\ln\sigma/d(1/kT)$ is $E_A-kT$ in the first case and $\lambda/4-\tfrac32kT$ in the second.

Since $\nu_A\le\nu$ and $E_A\ge0$, the adiabatic law gives $W\le\nu$. The non-adiabatic law gives the same under its condition $\kappa\ll1$. Hence

$$\mu\le\frac{z}{2d}\,\frac{e\,s^2\nu}{kT}=\frac{e\,a^2\nu}{kT}\quad\text{(fcc)}.$$

The compact form on the right contains the cubic lattice constant. In terms of the hop distance there is an extra factor 2.

## Problem 7. CeO$_{2-x}$ at fixed $x$

Evaluate the law for $x=$ 0.05 between 900 K and 1300 K, for one adiabatic and one non-adiabatic parameter set.

**Solution.** Each missing oxygen leaves two electrons. I assume that every one of them forms a mobile polaron on its own Ce site, so $c=2x=$ 0.100. At fixed $x$ this $c$ does not change with temperature, which is the premise of Problem 6.

The compiled lattice constant is $a=$ 5.411 Å (Stimac 2024), which I hold fixed on heating. It gives $N=$ 2.52 × 10²² cm⁻³ and a hop distance of 3.83 Å. For the vibration I assume that the coordinate moves at the compiled LO wavenumber, 595 cm⁻¹ (SRNL-STI-2020-00011), so $\nu=$ 1.78 × 10¹³ s⁻¹.

The electronic parameters are assumed model values: $\lambda=$ 2.0 eV in both sets, with $J=$ 0.15 eV in set A and $J=$ 0.01 eV in set B.

- **Set A.** At 1300 K the perturbative formula would need $\kappa=$ 7.2, more than one hop per excursion. I therefore assume the adiabatic limit. Its barrier is $E_A=$ 0.361 eV.
- **Set B.** At 900 K, $\kappa=$ 0.038, so I use the golden rule. The barrier is $\lambda/4=$ 0.500 eV.

Mobilities are in cm² V⁻¹ s⁻¹ and conductivities in S cm⁻¹:

| $T$ (K) | ceiling $ea^2\nu/kT$ | $\mu$, set A | $\sigma$, set A | $\mu$, set B | $\sigma$, set B |
|---|---|---|---|---|---|
| 900 | 0.673 | 0.00568 | 2.30 | 3.68 × 10⁻⁵ | 0.0149 |
| 1100 | 0.551 | 0.0108 | 4.39 | 8.80 × 10⁻⁵ | 0.0356 |
| 1300 | 0.466 | 0.0165 | 6.67 | 1.54 × 10⁻⁴ | 0.0624 |

As a check on the analysis, I draw a line through the first and last conductivities of set A. The slope of $\ln(\sigma T)$ returns 0.361 eV, the barrier I put in. The slope of $\ln\sigma$ gives 0.269 eV, which is too low because the factor $1/T$ has been absorbed into the exponential. For set B, the slope of $\ln(\sigma T^{3/2})$ returns 0.500 eV, again the input barrier.

The ceiling varies as $1/T$. With these $a$ and $\nu$ it is 2.02 cm² V⁻¹ s⁻¹ at 300 K and falls below 1 cm² V⁻¹ s⁻¹ above 606 K. All mobilities in the table lie below it, since the activation factor, and in set B also $\kappa$, reduces $W$ below $\nu$.

For CeO$_{2-x}$ at fixed $x$, with $c=2x$, the law takes its final form

$$\sigma=\frac{8x(1-2x)\,e^2}{a\,kT}\,W,\qquad W=W_{\rm ad}\ \text{or}\ W_{\rm na}.$$

Within the model, composition sets the prefactor through $x(1-2x)$, which is largest at $x=\tfrac14$, where half of the cation sites are occupied.